# Azimuth and angular momentum as canonical variables of a precessing macrospin

Q: Hamiltonian mechanics needs coordinates and momenta. A macrospin, the single rigid moment that stands for a small magnet, has neither a position nor a linear momentum. Where would its Poisson bracket come from?

A: From its angular momentum. Start with particles, where the bracket is known:

$$\{f,g\}=\sum_a\left(\frac{\partial f}{\partial r_a}\frac{\partial g}{\partial p_a}-\frac{\partial f}{\partial p_a}\frac{\partial g}{\partial r_a}\right).$$

For one particle $L_x=yp_z-zp_y$ and $L_y=zp_x-xp_z$. The pair $(x,p_x)$ contributes nothing to $\{L_x,L_y\}$, because $L_x$ contains neither. The pair $(y,p_y)$ contributes nothing, because $L_y$ contains neither. The pair $(z,p_z)$ gives

$$\{L_x,L_y\}=(-p_y)(-x)-(y)(p_x)=xp_y-yp_x=L_z .$$

Cyclic exchange of the axes gives the other two brackets. For several particles, brackets between different particles vanish, so the total $\mathbf L$ obeys the same rule:

$$\{L_i,L_j\}=\epsilon_{ijk}L_k ,$$

with repeated indices summed. Positions and momenta have dropped out of this rule.

Q: That covers orbital motion. The angular momentum of a ferromagnet is mostly spin, which is not $\mathbf r\times\mathbf p$.

A: For spin the starting point is the commutator $[S_i,S_j]=i\hbar\,\epsilon_{ijk}S_k$. The classical limit replaces $[A,B]/(i\hbar)$ by $\{A,B\}$, which gives the same rule. The limit needs averages of products to become products of averages, and the error can be found.

Take a spin of length $S$ in a coherent state, meaning $N=2S/\hbar$ spins one-half all pointing the same way, with $H=-\kappa J_z^2/(2S)$. Since $[J_z,J_+]=\hbar J_+$,

$$\frac{d\langle J_+\rangle}{dt}=\frac{i}{\hbar}\langle[H,J_+]\rangle=-\frac{i\kappa}{2S}\langle J_zJ_++J_+J_z\rangle .$$

Write $J_z$ and $J_+$ as sums over the $N$ small spins. Terms with both operators on the same spin one-half cancel, because there $s_zs_++s_+s_z=0$. The $N(N-1)$ terms on different spins factorize, so

$$\langle J_zJ_++J_+J_z\rangle=2\langle J_z\rangle\langle J_+\rangle\left(1-\frac1N\right).$$

The phase of $\langle J_+\rangle=\langle J_x+iJ_y\rangle$ is the azimuth. It therefore turns at the rate $-(\kappa\langle J_z\rangle/S)(1-\hbar/2S)$. The last factor is the whole departure from the classical rate at the instant the state is coherent, as will be seen once the classical rate is known. This $H$ does not keep the state coherent, so for a small spin the rate drifts and $|\langle J_+\rangle|$ shrinks within a turn. Explicit spin matrices give ratios of 0.9000 for $S=5\hbar$ and 0.9750 for $S=20\hbar$, as this factor requires.

Q: Suppose I accept the bracket. There are three components, and canonical variables come in pairs. Three is odd.

A: One combination does not move. For any component,

$$\{L^2,L_i\}=2L_j\{L_j,L_i\}=2\epsilon_{jik}L_jL_k=0,$$

because $\epsilon_{jik}$ changes sign when $j$ and $k$ are exchanged while $L_jL_k$ does not. The length $|\mathbf L|=S$ thus has zero bracket with every function of $\mathbf L$, including the energy. It is a fixed parameter, and the state is a point on a sphere of radius $S$. A sphere has two dimensions, room for one pair.

Q: Which pair? The two polar angles would be the natural guess.

A: Let us calculate the bracket of the azimuth with a component. Let $\phi_L$ be the azimuth of the vector $\mathbf L$ itself, not of any particle's position, so that $\tan\phi_L=L_y/L_x$. With $\rho^2=L_x^2+L_y^2$,

$$\frac{\partial\phi_L}{\partial L_x}=-\frac{L_y}{\rho^2},\qquad \frac{\partial\phi_L}{\partial L_y}=\frac{L_x}{\rho^2}.$$

The bracket obeys the chain rule. Using $\{L_x,L_z\}=-L_y$ and $\{L_y,L_z\}=L_x$,

$$\{\phi_L,L_z\}=-\frac{L_y}{\rho^2}(-L_y)+\frac{L_x}{\rho^2}L_x=\frac{L_x^2+L_y^2}{\rho^2}=1 .$$

This is the relation between a coordinate and its momentum. The partner of the azimuth is therefore $L_z$, which is $S$ times the cosine of the polar angle, and not the polar angle itself. The geometry agrees: the area element of the sphere, divided by $S$, is $d\phi_L\,dL_z$ in size, with no extra weight.

The result also has a direct meaning. The brackets with $L_z$ are the changes of $L_x$ and $L_y$ per unit angle when the vector is turned about $z$. Under such a turn the azimuth grows by the angle of the turn, hence the 1.

Q: One bracket equal to 1 is not yet a full description. Do you lose anything by using only these two variables?

A: No, away from the poles. There every function on the sphere can be written in terms of $\phi_L$ and $L_z$, and the chain rule with $\{\phi_L,L_z\}=1$ gives

$$\{f,g\}=\frac{\partial f}{\partial\phi_L}\frac{\partial g}{\partial L_z}-\frac{\partial f}{\partial L_z}\frac{\partial g}{\partial\phi_L}.$$

In the other direction, put $L_x=\rho\cos\phi_L$ and $L_y=\rho\sin\phi_L$, where $\rho=\sqrt{S^2-L_z^2}$ and $d\rho/dL_z=-L_z/\rho$. Then

$$\{L_x,L_y\}=(-\rho\sin\phi_L)\left(-\frac{L_z}{\rho}\sin\phi_L\right)-\left(-\frac{L_z}{\rho}\cos\phi_L\right)(\rho\cos\phi_L)=L_z ,$$

$$\{L_y,L_z\}=\frac{\partial L_y}{\partial\phi_L}=L_x,\qquad \{L_z,L_x\}=-\frac{\partial L_x}{\partial\phi_L}=L_y .$$

All the original brackets return.

Q: You keep saying "away from the poles". Is that a small print matter or a real defect?

A: It is a real limit of the coordinates. At a pole $\rho=0$ and the azimuth has no value. Elsewhere it is defined up to multiples of $2\pi$, which does not affect its derivatives.

No cleverer choice removes the difficulty for the whole sphere. Suppose smooth, single-valued $Q$ and $P$ were canonical everywhere. The oriented area $dQ\wedge dP=d(Q\,dP)$ would then integrate to zero over the closed sphere by Stokes' theorem. But the same area is $d\phi_L\wedge dL_z$, whose integral has the size $2\pi\times2S=4\pi S$. The pair is therefore local, while the bracket of the components holds at the poles too.

Q: Now make it move. What are the equations of motion?

A: With energy $E$ and no explicit time dependence, $df/dt=\{f,E\}$. Hence

$$\frac{d\phi_L}{dt}=\frac{\partial E}{\partial L_z},\qquad \frac{dL_z}{dt}=-\frac{\partial E}{\partial\phi_L}.$$

For $E=-\kappa L_z^2/(2S)$ the first equation gives $-\kappa L_z/S$, the classical rate needed in the spin comparison above.

Q: I know precession as a torque law. How do I see that these equations are the same thing?

A: Apply the bracket to the components:

$$\frac{dL_i}{dt}=\{L_i,L_j\}\frac{\partial E}{\partial L_j}=\epsilon_{ijk}\frac{\partial E}{\partial L_j}L_k=(\nabla_LE\times\mathbf L)_i .$$

Now the magnetic moment must enter. For electrons it is antiparallel to the angular momentum: $\boldsymbol\mu=-|\gamma|\mathbf L=M_sV\mathbf m$, where $M_s$ is the saturation magnetization, $V$ the volume and $\mathbf m$ a unit vector. Thus $S=M_sV/|\gamma|$ and $\mathbf L=-S\mathbf m$. Define the effective field by $\mathbf B_{\rm eff}=-\nabla_mE/(M_sV)$. Since $\nabla_L=-(1/S)\nabla_m$,

$$\nabla_LE=\frac{M_sV}{S}\mathbf B_{\rm eff}=|\gamma|\mathbf B_{\rm eff},$$

$$\frac{d\mathbf L}{dt}=|\gamma|\mathbf B_{\rm eff}\times\mathbf L=\boldsymbol\mu\times\mathbf B_{\rm eff}.$$

Dividing by $-S$ gives

$$\frac{d\mathbf m}{dt}=-|\gamma|\,\mathbf m\times\mathbf B_{\rm eff}.$$

How $E$ is continued off the sphere does not matter, because a radial part of the gradient is parallel to $\mathbf L$ and drops out of the cross product.

Q: The antiparallel moment worries me. Does it not reverse the canonical equations?

A: It changes their signs when they are written for $\mathbf m$. The azimuths differ by a constant, $\phi_m=\phi_L+\pi$, but $m_z=-L_z/S$. So $\partial/\partial L_z=-(1/S)\,\partial/\partial m_z$, and with $1/S=|\gamma|/(M_sV)$

$$\frac{d\phi_m}{dt}=-\frac{|\gamma|}{M_sV}\frac{\partial E}{\partial m_z},\qquad \frac{dm_z}{dt}=\frac{|\gamma|}{M_sV}\frac{\partial E}{\partial\phi_m}.$$

Q: Show me that this gives ordinary precession, with the right sense.

A: Take an energy that is symmetric about $z$, with an applied field $B$ and a uniaxial anisotropy field $B_K$:

$$E=-M_sV\left(Bm_z+\tfrac12B_Km_z^2\right).$$

It does not contain $\phi_m$, so $m_z=\cos\theta$ is constant. The other equation gives

$$\frac{d\phi_m}{dt}=|\gamma|(B+B_K\cos\theta).$$

The moment moves on a cone at a constant rate. For $B_K=0$ this is Larmor precession at $|\gamma|B$, independent of the cone angle and counterclockwise when seen from the tip of the field.

With $B_K>B>0$ there is a second regime. The rate vanishes at $m_z=-B/B_K$ and is negative below it. That circle is where $\partial E/\partial m_z=0$, the top of the energy barrier between the two poles. The moment turns in opposite senses on its two sides because the slope of the energy changes sign there.

Q: Let me have numbers. What magnet is this supposed to be?

A: A round free layer in the regime of a perpendicular CoFeB/MgO tunnel junction. The values are rough typical ones: diameter 40 nm, thickness $t=1.5$ nm, $M_s=1000$ kA/m, interface anisotropy $K_i=1.0$ mJ/m². The applied field is 100 mT along the normal $z$.

The anisotropy field has two parts. The interface energy $-K_i(V/t)m_z^2$ has the form $-M_sVB_im_z^2/2$ with

$$B_i=\frac{2K_i}{M_st}=\frac{2\times1.0\times10^{-3}}{10^6\times1.5\times10^{-9}}\ \mathrm T=1333\ \mathrm{mT}.$$

The demagnetizing energy is $\frac12\mu_0M_s^2V[N_zm_z^2+N_x(1-m_z^2)]$. Its $m_z^2$ term subtracts $\mu_0M_s(N_z-N_x)$ from the anisotropy field. For this disc $N_z=0.9004$ and $N_x=(1-N_z)/2=0.0498$, so the subtraction is 1069 mT. This leaves $B_K=1333-1069=264$ mT. It is a small difference of two large fields, so an error of 1% in $B_i$ changes it by about 5%.

The volume is 1885 nm³ and the moment $1.885\times10^{-18}$ A m². With $|\gamma|/2\pi=28.025$ GHz/T,

$$S=\frac{1.885\times10^{-18}}{2\pi\times28.025\times10^{9}}\ \mathrm{J\,s}=1.07\times10^{-29}\ \mathrm{J\,s}\approx1.0\times10^5\,\hbar .$$

The quantum correction $\hbar/(2S)$ to the anisotropy part of the rate is about $5\times10^{-6}$, so the classical bracket is amply justified here.

Q: And the precession?

A: At a cone angle of 30° the field sum is $100+264\times0.866=329$ mT. The frequency is $28.025\times0.329=9.22$ GHz, a period of 108.5 ps. With the applied field held at 100 mT, the frequency is 10.10 GHz at 10° and 6.51 GHz at 60°. It falls as the cone opens because the anisotropy contributes $B_K\cos\theta$.

Q: So far $L_z$ has been constant. I would trust the second canonical equation more if it did some work.

A: Add a field $B_x=20$ mT in the plane. The extra energy is $-M_sVB_x\sin\theta\cos\phi_m$, and its azimuthal derivative gives

$$\frac{dm_z}{dt}=|\gamma|B_x\sin\theta\sin\phi_m .$$

Starting at $\theta=30°$ and $\phi_m=90°$, the initial rate is $2\pi\times28.025\times0.020\times0.5=1.761$ per ns.

The size of the excursion follows from energy conservation, $dE/dt=\{E,E\}=0$. Write $m_z=\cos\theta_0+\delta$, where $\theta_0$ is the starting angle. The in-plane term is zero at the start, since $\cos90°=0$. To first order in $B_x$,

$$(B+B_K\cos\theta_0)\,\delta+B_x\sin\theta_0\cos\phi_m=0 .$$

As the azimuth goes round, $\cos\phi_m$ runs from $-1$ to $1$. The peak-to-peak swing is therefore

$$\Delta m_z=\frac{2B_x\sin\theta_0}{B+B_K\cos\theta_0}=\frac{2\times20\times0.5}{329}=0.0608 .$$

Integrating the full torque equation gives 0.0613, about 1% more than the first-order value.

As a harder test, a hard-axis anisotropy field of 50 mT along $y$ was added to the same fields. The torque law and the canonical equations were integrated separately for 0.4 ns from $\theta=30°$ and $\phi_m=0.5$ rad. The components of $\mathbf m$ differed by at most $5\times10^{-9}$.

Q: What happens to your azimuth if the moment starts close to the pole in that in-plane field?

A: It stops being useful. Since $\partial\sin\theta/\partial m_z=-\cot\theta$, the rate becomes

$$\frac{d\phi_m}{dt}=|\gamma|\left(B+B_K\cos\theta-B_x\cot\theta\cos\phi_m\right).$$

The last term can grow without limit as $\theta\to0$, although the moment's own velocity $|\gamma||\mathbf m\times\mathbf B_{\rm eff}|$ stays finite. The coordinate fails, not the motion. At 30° the term is at most $20\times1.73=35$ mT against 329 mT, so the azimuth does go round there.

Near the pole, use $m_x$ and $m_y$ instead. Their bracket is $\{m_x,m_y\}=L_z/S^2=-m_z/S\approx-1/S$, constant to leading order. The energy for small tilt, apart from a constant, is

$$E\approx M_sV\left[\tfrac12(B+B_K)(m_x^2+m_y^2)-B_xm_x\right].$$

The bracket then gives

$$\dot m_x=-|\gamma|(B+B_K)m_y,\qquad \dot m_y=|\gamma|\left[(B+B_K)m_x-B_x\right].$$

This is a circle around $m_x=B_x/(B+B_K)=20/364=0.055$, a tilt of about 3°. A moment on a smaller circle than that goes round its tilted equilibrium without going round the $z$ axis, so its azimuth swings back and forth.

Q: Real magnets lose energy. Your brackets cannot describe that.

A: Correct: $\{E,E\}=0$ forbids it, so damping has to be added. In Gilbert's form,

$$\dot{\mathbf m}=-|\gamma|\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m}.$$

For the symmetric energy let $\omega=|\gamma|(B+B_K\cos\theta)$. The velocity has a polar component $\dot\theta$ and an azimuthal component $\dot\phi_m\sin\theta$. The cross product with $\mathbf m$ turns the polar direction into the azimuthal one, and the azimuthal one into minus the polar one. The two components of the equation are

$$\dot\theta=-\alpha\dot\phi_m\sin\theta,\qquad \dot\phi_m\sin\theta=\omega\sin\theta+\alpha\dot\theta .$$

Inserting the first in the second gives $\dot\phi_m=\omega/(1+\alpha^2)$. For a rough $\alpha=0.01$ the precession is slowed by only $10^{-4}$ of its rate. The cone closes by $2\pi\alpha\sin\theta=0.031$ rad, or 1.8°, per turn at the initial rate. The canonical motion is thus good over one turn and poor over many.

Q: Then how far should I trust 9.22 GHz for a device?

A: As a rough figure. The dimensions and material values are in the usual range for such junctions, but a steady 100 mT belongs to a laboratory measurement rather than to memory operation. Stray field from the junction's other magnetic layers adds to $B$, and each 10 mT along $z$ moves the frequency by 0.28 GHz. I used the free-electron $g$ factor; $g=2.1$ would raise the frequency by 4.9%.

Temperature breaks the assumption of a sharp cone. Near the upper pole the energy is $M_sV(B+B_K)\theta^2/2$, and each of the two tilt directions carries $k_BT/2$. Hence $\langle\theta^2\rangle\approx2k_BT/[M_sV(B+B_K)]$. At 300 K the full Boltzmann average gives an rms tilt of 6.3°. A change of this size in a 30° cone would move the frequency by about $28.025\times0.264\times0.5\times0.11=0.4$ GHz, or 4%. The zero-field barrier is $M_sVB_K/2\approx60\,k_BT$ in this model, which assumes that the whole layer reverses together.

Q: And does the layer move as one moment at all?

A: Approximately. Take an exchange stiffness of 15 pJ/m, again a rough value. With exchange alone, the first non-uniform mode then lies 7.1 GHz above the uniform one; the gap is proportional to the stiffness, 4.8 GHz at 10 pJ/m and 9.5 GHz at 20 pJ/m, and the dipole fields raise it by about 1.5 GHz. It is comparable to the precession frequency itself, so rigidity is not guaranteed under strong or uneven driving. The demagnetizing field is also uneven across the disc. Its static part alone, by mixing in the radial modes, lowers the effective field by 4.6 mT, or 1.3% of $B+B_K$. The dipole field of the precessing components is uneven too, and it strengthens the mixing. At each point the three demagnetizing factors add up to 1, so the in-plane factor, averaged over direction, varies half as much as the factor along $z$ and in the opposite sense. This makes the mixing about 1.5 times as strong. The shift goes as the square of the mixing, so it becomes roughly 10 mT, or 3%, for small cone angles. This too depends on the stiffness: about 15 mT at 10 pJ/m and 8 mT at 20 pJ/m.

## Values computed for the example and the checks

```
SYMBOLIC AND QUANTUM CHECKS
bracket of azimuth and L_z: 1
quantum/classical rate, spin 5 hbar: 0.9000
quantum/classical rate, spin 20 hbar: 0.9750
largest path difference, torque vs canonical: 5.0e-09
INPUTS (rough typical values)
saturation magnetization: 1000 kA/m
diameter: 40 nm
thickness: 1.5 nm
interface anisotropy: 1.0 mJ/m^2
exchange stiffness: 15 pJ/m
damping constant: 0.01
temperature: 300 K
field along z: 100 mT
in-plane field: 20 mT
gamma/(2 pi): 28.025 GHz/T
MACROSPIN
volume: 1885 nm^3
magnetic moment: 1.885e-18 A m^2
angular momentum S: 1.070e-29 J s
S/hbar: 1.015e+05
demagnetizing factor N_z: 0.9004
demagnetizing factor N_x: 0.0498
interface anisotropy field: 1333 mT
demagnetizing part: 1069 mT
net anisotropy field B_K: 264 mT
PRECESSION
frequency at cone angle 10 deg: 10.10 GHz
frequency at cone angle 30 deg: 9.22 GHz
frequency at cone angle 60 deg: 6.51 GHz
B + B_K cos(theta) at 30 deg: 329 mT
period at 30 deg: 108.5 ps
WITH IN-PLANE FIELD, start at 30 deg, azimuth 90 deg
initial rate of m_z: 1.761 per ns
swing of m_z, integrated: 0.0613
swing of m_z, first order: 0.0608
NEGLECTED EFFECTS
cone angle lost per turn by damping: 1.80 deg
relative slowing by damping: 1.0e-04
rms thermal tilt: 6.3 deg
zero-field barrier over kT: 60
exchange gap to first non-uniform mode: 7.1 GHz
uneven demagnetizing field, shift: -4.59 mT
that shift over B + B_K: -1.26 %
finite-spin correction hbar/(2S): 4.9e-06
frequency change if g = 2.1: 4.9 %
```
